# Remote-donor scattering at large spacer: strong-screening limit and first correction

## 1. What goes wrong with the limiting formula

The mobility of a two-dimensional electron sheet limited by donors at a distance $d$ can be estimated from a rate proportional to $d^{-3}$. That rate assumes that the screening wave vector $q_s$ is much larger than every momentum transfer that matters. For $q_s=0.2\ \mathrm{nm^{-1}}$ the assumption overstates the rate: keeping $q$ beside $q_s$ lowers the rate of the same model by 13% at $d=100$ nm and by 46% at $d=20$ nm, for the electron density of Section 6. Within this model, a donor density inferred from a mobility through the $d^{-3}$ law is then too small, by 13% at 100 nm and by 38% at 20 nm. The second figure is below 46% because the law also drops an angular factor that raises the rate (Section 4).

The leading correction is

$$
\frac1\tau\simeq\frac1{\tau_0}\left(1-\frac{3}{q_sd}\right),\qquad
\frac1{\tau_0}=\frac{\pi\hbar n_i}{8m(k_Fd)^3}. \tag{1}
$$

Here $n_i$ is the donor density per area, $m$ the effective mass and $k_F$ the Fermi wave vector. The regime is $q_sd\gg1$ and $k_Fd\gg1$, for a layer whose thickness and exchange length are small beside $1/q_s$ (Section 7). With $q_sd=20$ the correction is 15%. The GaAs-like example of Section 6 does not meet the condition on the exchange length, which there is 0.66 of $1/q_s$. The percentages above therefore belong to the thin-sheet model, and in a real GaAs layer the correction can be much smaller or of opposite sign (Sections 7 and 8).

The word "reduction" compares two formulas at the same $q_s$: one keeps $q$ beside $q_s$, the other drops it. It does not mean that weaker screening reduces scattering (Section 5).

## 2. The screened potential

The electrons lie in the plane $z=0$ with zero thickness, in a medium of uniform permittivity $\varepsilon$ (SI units). They have one valley, two spin states and an isotropic mass, at zero temperature. A donor of charge $+e$ lies at $z=d$. For in-plane wave vector $q$ the electrostatic potential $\phi(z)$ obeys

$$
-\phi''+q^2\phi=\frac e\varepsilon\,\delta(z-d)+\frac{\rho}{\varepsilon}\,\delta(z),
$$

where $\rho$ is the induced sheet charge. An electron has potential energy $-e\phi(0)$. Its density responds by $\delta n=+D\,e\phi(0)$, where $D$ is the static polarizability, so $\rho=-e\,\delta n=-e^2D\phi(0)$.

The solution for a unit source $\delta(z-z_0)$ is $e^{-q|z-z_0|}/(2q)$: it decays on both sides and its slope drops by 1 at the source. Hence

$$
\phi(0)=\frac{e}{2\varepsilon q}e^{-qd}-\frac{e^2D}{2\varepsilon q}\phi(0).
$$

Multiply by $q$, collect $\phi(0)$, and define $q_s=e^2D/(2\varepsilon)$. The magnitude of the potential energy is

$$
V(q)=\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+q_s}. \tag{2}
$$

**Value of $D$.** Linear response of free electrons gives

$$
D=2\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_k-f_{k+q}}{E_{k+q}-E_k}
=4\,\mathrm P\!\!\int_{k<k_F}\!\frac{d^2k}{(2\pi)^2}\,\frac{1}{E_{k+q}-E_k}.
$$

The substitution $k\to-k-q$ in the second term makes it equal to the first. With $q$ along $x$, $E_{k+q}-E_k=\hbar^2(q^2+2qk_x)/2m$, and the $k_y$ integral gives the chord $2\sqrt{k_F^2-k_x^2}$. With $a=q/2$,

$$
D=\frac{2m}{\pi^2\hbar^2q}\,\mathrm P\!\!\int_{-k_F}^{k_F}\frac{\sqrt{k_F^2-x^2}}{x+a}\,dx .
$$

Write $k_F^2-x^2=(k_F^2-a^2)-(x+a)(x-a)$ and divide by the square root. The second part contributes $-\int(x-a)\,dx/\sqrt{k_F^2-x^2}=\pi a$. The first part contains $\mathrm P\int dx/[(x+a)\sqrt{k_F^2-x^2}]$. With $x=k_F\cos\varphi$ and $t=\tan(\varphi/2)$ this is proportional, for $a<k_F$, to

$$
\mathrm P\!\!\int_0^\infty\frac{dt}{b^2-t^2}
=\left[\frac1{2b}\ln\left|\frac{b+t}{b-t}\right|\right]_0^\infty=0,\qquad b>0,
$$

since the logarithms on the two sides of $t=b$ cancel. Thus $D=m/(\pi\hbar^2)$ for $q<2k_F$, which covers every elastic transfer, and

$$
q_s=\frac{me^2}{2\pi\varepsilon\hbar^2},\qquad
\frac{e^2}{2\varepsilon q_s}=\frac1D=\frac{\pi\hbar^2}{m}. \tag{3}
$$

## 3. The relaxation rate

In the Born approximation one donor has the matrix element $V(q)/A$ in a sheet of area $A$. For $n_iA$ donors at independent random positions the cross terms average to zero when $q\ne0$, so probabilities add. An elastic collision through angle $\theta$ removes the fraction $1-\cos\theta$ of the forward momentum. Therefore

$$
\frac1\tau=\frac{2\pi}{\hbar}n_i\int\frac{d^2k'}{(2\pi)^2}V(q)^2(1-\cos\theta)\,\delta(E_{k'}-E_k).
$$

Since $d^2k'=(m/\hbar^2)\,dE'\,d\theta$, the delta function removes the energy integral. The two signs of $\theta$ contribute equally:

$$
\frac1\tau=\frac{n_im}{\pi\hbar^3}\int_0^\pi V(q)^2(1-\cos\theta)\,d\theta .
$$

On the Fermi circle $q=2k_F\sin(\theta/2)$. Hence $1-\cos\theta=2\sin^2(\theta/2)=q^2/(2k_F^2)$ and $d\theta=dq/\big(k_F\sqrt{1-q^2/4k_F^2}\big)$. Insert these and use (3) for the prefactor of $V^2$:

$$
\frac1\tau=\frac{\pi\hbar n_i}{2mk_F^3}\,J,\qquad
J=\int_0^{2k_F}\frac{q^2e^{-2qd}\,dq}{(1+q/q_s)^2\sqrt{1-q^2/4k_F^2}} . \tag{4}
$$

The factor $q^2$ suppresses small transfers, which hardly turn the electron. The exponential suppresses large ones, because short-wavelength potentials die out across the spacer.

## 4. Asymptotic evaluation

**Leading term.** The exponential confines $q$ to the order of $1/d$. If $k_Fd\gg1$, the square root tends to 1, with a relative error of order $1/(k_Fd)^2$ that is worked out below. The upper limit may then go to infinity, with a much smaller error that carries the factor $e^{-4k_Fd}$. If also $q_sd\gg1$, the screening factor tends to 1. From $\int_0^\infty q^pe^{-2qd}dq=p!/(2d)^{p+1}$,

$$
J_0=\frac{2}{(2d)^3}=\frac1{4d^3},
$$

and (4) becomes $1/\tau_0$ in (1).

**First correction.** Averages over the weight $q^2e^{-2qd}$ are

$$
\langle q^n\rangle=\frac{(n+2)!}{2\,(2d)^n},\qquad
\langle q\rangle=\frac{3}{2d},\quad \langle q^2\rangle=\frac3{d^2},\quad \langle q^3\rangle=\frac{15}{2d^3}.
$$

Expanding $(1+q/q_s)^{-2}=1-2q/q_s+3q^2/q_s^2-4q^3/q_s^3+\dots$ gives

$$
\left\langle\frac{1}{(1+q/q_s)^2}\right\rangle
=1-\frac{3}{q_sd}+\frac{9}{(q_sd)^2}-\frac{30}{(q_sd)^3}+\dots \tag{5}
$$

The 3 is the product of the 2 from squaring the potential and the $3/2$ from the mean transfer.

**Size of the error.** For $u\ge0$,

$$
1-2u\le\frac1{(1+u)^2}\le1-2u+3u^2,
$$

because $(1+u)^2(1-2u)=1-3u^2-2u^3\le1$ and $(1+u)^2(1-2u+3u^2)=1+4u^3+3u^4\ge1$. Averaging with $u=q/q_s$ shows that, for $k_Fd\to\infty$, the reduction lies between $3/(q_sd)-9/(q_sd)^2$ and $3/(q_sd)$. The leading estimate is thus too large, by at most $9/(q_sd)^2$.

The series is asymptotic. Its $n$th term has magnitude $(n+1)(n+2)!/[2(2q_sd)^n]$, and the factorial eventually wins. At $q_sd=4$ the first three terms are 0.75, 0.56 and 0.47, so the expansion is of little use there and (4) should be integrated numerically.

**Finite Fermi wave vector.** The expansion $(1-q^2/4k_F^2)^{-1/2}=1+q^2/(8k_F^2)+\dots$ raises the rate by the relative amount $\langle q^2\rangle/(8k_F^2)=3/(8k_F^2d^2)$. If both the screened rate and its strong-screening reference keep the square root, this term cancels in their ratio. What remains is the cross term

$$
-\frac{2}{q_s}\,\frac{\langle q^3\rangle-\langle q\rangle\langle q^2\rangle}{8k_F^2}
=-\frac{3}{4k_F^2q_sd^3},
$$

using $15/2-9/2=3$. It is of third order in $1/d$.

## 5. Meaning of the correction and the opposite limit

To first order $1/(1+q/q_s)\simeq e^{-q/q_s}$, so the amplitude $e^{-qd}/(1+q/q_s)$ behaves like $e^{-q(d+1/q_s)}$. Finite screening acts as a spacer longer by $1/q_s$. Since $1/\tau_0\propto d^{-3}$, this gives

$$
\left(1+\frac1{q_sd}\right)^{-3}=1-\frac3{q_sd}+\frac6{(q_sd)^2}-\dots
$$

The first-order term agrees with (5); the second has 6 instead of 9, so the longer spacer is a first-order picture.

Let $q_s$ in (2) vary by hand, with $d$, $k_F$, $n_i$, $m$ and $\varepsilon$ fixed and relation (3) set aside. The potential then falls when $q_s$ rises, and so does the rate. In the opposite limit, $q_sd\ll1$ with $k_Fd\gg1$, the relevant $q$ exceeds $q_s$ and $(1+q/q_s)^{-2}\to q_s^2/q^2$. Then

$$
J\to q_s^2\int_0^\infty e^{-2qd}dq=\frac{q_s^2}{2d},\qquad
\frac1\tau\to\frac{\pi\hbar n_iq_s^2}{4mk_F^3d}.
$$

In this limit the rate falls only as $1/d$. The limit is approached slowly, because the replacement fails for $q\lesssim q_s$: the integral reaches 0.54 of $q_s^2/2d$ at $q_sd=0.1$ and 0.88 at $q_sd=0.01$. The factor $q_s^2$ entered through (3) and stands for the strength $e^2/2\varepsilon$ of the bare potential; it does not mean that screening raises the rate. This limit requires $q_s\ll k_F$, which the example below does not satisfy. Its formula still shows what happens if screening is switched off by hand: the rate is $2(q_sd)^2$ times $1/\tau_0$. At $q_sd=20$ this is a factor of 800 relative to the strong-screening rate. Relative to the rate with finite screening, the full integral gives 917.

## 6. Numbers for a GaAs-like sheet

Take $m=0.067$ free-electron masses, electron and donor densities of $1.5\times10^{11}\ \mathrm{cm^{-2}}$ each, $d=100$ nm and $q_s=0.2\ \mathrm{nm^{-1}}$. Equation (3) then implies a relative permittivity of 12.66. The Fermi wave vector is

$$
k_F=\sqrt{2\pi n}=\sqrt{2\pi\times1.5\times10^{-3}}\ \mathrm{nm^{-1}}=0.0971\ \mathrm{nm^{-1}},
$$

so $k_Fd=9.71$. The mean transfer, $0.015\ \mathrm{nm^{-1}}$, is small beside both $q_s$ and $2k_F$.

The first term of (5) gives a reduction of $3/20=15.0\%$, and two terms give $15.0-2.25=12.75\%$. The full integral gives 13.1%, inside the bounds of Section 4. The longer-spacer picture gives 13.6%. The angular term $3/(8k_F^2d^2)$ is 0.4%.

The limiting mobility is

$$
\mu_0=\frac{e\tau_0}{m}=\frac{8e(k_Fd)^3}{\pi\hbar n_i}=2.36\times10^7\ \mathrm{cm^2/Vs}.
$$

With the full angular integral it is $2.35\times10^7$, and with finite screening $2.70\times10^7\ \mathrm{cm^2/Vs}$. A rate lower by 13.1% means a mobility higher by $1/0.869-1=15\%$. This agrees with the leading estimate of the rate reduction because the second-order terms cancel. With $x=q_sd$ and a rate reduction $r=3/x-9/x^2+\dots$, the mobility gain is $1/(1-r)-1=r+r^2+\dots=3/x+(9-9)/x^2+\dots$, so the two differ only at third order in $1/d$.

With $q_s$ and $k_F$ held fixed, the dependence on spacer is:

| $d$ (nm) | $3/(q_sd)$ | full reduction |
|---|---:|---:|
| 20 | 75% | 46% |
| 50 | 30% | 23% |
| 100 | 15% | 13% |
| 200 | 7.5% | 7.0% |

At $d=2000$ nm, where $q_sd=400$, the full reduction multiplied by $q_sd$ is 2.978. Equation (5) predicts $3-9/400=2.978$. The numerical output calls this number the "fitted-free coefficient"; no fit enters it.

## 7. Thickness and exchange: effects of the same order

The correction measures a length, $1/q_s=5$ nm, against the spacer. Any other length of a few nanometres in the electron layer competes with it.

**Thickness.** Let the layer have a symmetric normalized density $p(z)$, and measure $d$ to its centre. Averaging the donor potential over the layer multiplies $e^{-qd}$ by $\int p\,e^{qz}dz=1+O(q^2)$; the linear term vanishes by symmetry. The induced charge acts on the electrons through the average

$$
F(q)=\iint p(z)p(z')e^{-q|z-z'|}dz\,dz'=1-q\ell+O(q^2),\qquad \ell=\langle|z-z'|\rangle .
$$

The denominator of (2) becomes $q+q_sF\simeq q_s[1+q(1/q_s-\ell)]$. Thus $1/q_s$ is replaced by $1/q_s-\ell$, and the leading reduction is $3(1/q_s-\ell)/d$.

For an infinite well of width $w$, let $t$ run from 0 to 1 across it. The fraction of charge below $t$ is $C=t-s/(2\pi)$, with $s=\sin2\pi t$. A plane at $t$ separates two independent electrons with probability $2C(1-C)$, and the integral of this probability over position is their mean separation:

$$
\ell=2w\int_0^1\left[t(1-t)+\frac{(2t-1)s}{2\pi}-\frac{s^2}{4\pi^2}\right]dt
=2w\left[\frac16-\frac1{2\pi^2}-\frac1{8\pi^2}\right]
=w\left[\frac13-\frac5{4\pi^2}\right].
$$

The middle term uses $\int_0^1ts\,dt=-1/(2\pi)$. For $w=20$ nm, $\ell=4.13$ nm. The leading reduction drops from 15% to 2.6%, and the full integral gives nearly 3%.

**Exchange.** In a thin sheet the exchange energy at the Fermi level is

$$
\Sigma=-\frac{e^2}{2\varepsilon}\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac1{|\mathbf k-\mathbf k_F|}
=-\frac{e^2}{2\varepsilon}\,\frac{4k_F}{4\pi^2}.
$$

Polar coordinates centred on the boundary point $\mathbf k_F$ cancel the denominator and leave the chord $2k_F\cos\varphi$, whose integral from $-\pi/2$ to $\pi/2$ is $4k_F$. Since $dk_F/dn=\pi/k_F$, $d\Sigma/dn=-(e^2/2\varepsilon)/(\pi k_F)$.

Treat exchange as a local potential that follows the density. For an external potential energy $U$, equilibrium requires

$$
\frac{\delta n}{D}+\frac{e^2}{2\varepsilon q}\delta n+\frac{d\Sigma}{dn}\delta n+U=0 .
$$

The potential that scatters electrons is the sum of the last three terms, $-\delta n/D$. Solving for $\delta n$ and using $e^2D/2\varepsilon=q_s$,

$$
-\frac{\delta n}{D}=\frac{U}{1+q_s/q-q_s/(\pi k_F)}
=\frac{qU}{q_s\left[1+q\left(1/q_s-1/(\pi k_F)\right)\right]} .
$$

Exchange therefore subtracts $1/(\pi k_F)=3.28$ nm from $1/q_s$. By itself it lowers the leading reduction to 5.2%. Adding both subtractions gives $5.00-4.13-3.28=-2.41$ nm, and hence a reduction of $-7\%$: the rate would lie above the strong-screening value. This sum overstates the exchange part, since thickness weakens exchange. With $1/q$ replaced by $F(q)/q$ in $\Sigma$, the exchange length falls to 1.95 nm and the leading reduction becomes about $-3\%$. Correlation is still left out. In a thin sheet at this density ($r_s\approx1.5$), the standard fit to quantum Monte Carlo energies adds only about 0.2 nm, on the same side as exchange. In this local treatment the correction for such a well is thus small and negative, and the thin-sheet model does not give its sign.

## 8. The model beside a real structure

The parameters are rough values for a high-mobility GaAs/AlGaAs structure with a long spacer. Mobilities of order $10^7\ \mathrm{cm^2/Vs}$ are reached in the best such structures, so the computed size is reasonable, but that agreement does not test the correction. Dropping the assumption of zero thickness changes the reduction strongly, from 13% to 3% for the 20 nm well without exchange. A single heterojunction at this density is thicker. The Fang–Howard variational profile gives $\ell\approx9.5$ nm, more than $1/q_s$, and with $d$ measured to the mean position of the electrons the reduction becomes about $-13\%$, so the rate lies above the strong-screening value. The distance must also be taken to the centre of the electron layer: because $1/\tau_0\propto d^{-3}$, an error of 5 nm in $d=100$ nm changes the rate by about 15%, as much as the correction itself.

Donor correlations can change the rate far more. Suppose charge can move among many donor sites until it freezes at temperature $T_0$. With the electron sheet treated as a metal plane, the induced charge cancels the potential at $z=0$, and two donors interact through $v(q)=(e^2/2\varepsilon q)(1-e^{-2qd})$. In a linear model the free energy of a density fluctuation $n_q$ is proportional to $|n_q|^2(k_BT_0/n_i+v)$. Equipartition then reduces its variance, relative to random donors, by

$$
S(q)=\frac1{1+n_iv(q)/k_BT_0}.
$$

For $T_0=100$ K the rate falls to 0.11 of its uncorrelated value. Because $S$ grows with $q$, larger transfers gain weight, and the finite-screening reduction rises from 13% to about 16%. The linear model is rough, and it does not apply if the charges cannot rearrange.

Charged background impurities dilute the correction to the donor rate. A uniform density $N_b$ replaces $n_ie^{-2qd}$ by $N_b\int e^{-2q|z|}dz=N_b/q$. For $N_b=3\times10^{13}\ \mathrm{cm^{-3}}$ the background alone gives $2.29\times10^7\ \mathrm{cm^2/Vs}$, and adding the two rates gives $1.24\times10^7$. With strong screening for the donors the sum would give $1.16\times10^7$, so the donor correction then raises the total mobility by about 7%. The background rate itself must always be computed with finite screening: its transfers extend up to $2k_F$, and dropping $q$ beside $q_s$ would make it about three times too large.

Thermal averaging over electron energies, with zero-temperature screening and no phonons, changes the donor-limited mobility by 0.2% at 1 K and 2.8% at 4.2 K. The rms screened potential, from $n_i\int V^2d^2q/(2\pi)^2$, is 0.26 meV, or 5% of the Fermi energy of 5.36 meV. This small ratio supports the perturbative treatment for uncorrelated donors at $d=100$ nm, where partial-wave scattering from the same screened potential differs from the Born rate by about 0.4%. At $d=20$ nm, where $k_Fd\approx1.9$, the ratio is about 21%. Partial waves then lower the finite-screening rate by about 9% and the strong-screening rate by about 13%, and the reduction moves from 46% to about 43%. The 20 nm figures are Born values good only to this extent.

The estimate $3/(q_sd)$ thus belongs to a sheet whose thickness and exchange length are both small beside $1/q_s$. Where they are not, the length $1/q_s$ has to be corrected before it is compared with the spacer.

## Numbers as computed

```
screening wave vector qs = 0.200 1/nm
screening length 1/qs = 5.00 nm
spacer d = 100 nm
product qs d = 20.0
effective mass = 0.067 free-electron masses
relative permittivity implied = 12.66
electron density = 1.50e+11 1/cm2
donor density = 1.50e+11 1/cm2
Fermi wave vector = 0.0971 1/nm
product kF d = 9.71
Fermi energy = 5.36 meV
mean q in strong-screening rate = 0.0150 1/nm
polarizability / density of states, q=1.7kF: 1.0000
same at q=3kF: 0.2546
fitted-free coefficient at d=2000 nm: 2.9777
second coefficient at d=2000 nm: 8.918
leading reduction 3/(qs d) = 15.00 %
reduction to second order = 12.75 %
full reduction = 13.10 %
reduction from spacer d+1/qs = 13.62 %
d=20 nm: leading 75.00 %, full 45.68 %
d=50 nm: leading 30.00 %, full 23.40 %
d=200 nm: leading 7.50 %, full 6.98 %
unscreened rate / screened rate = 917
angular correction 3/(8 kF^2 d^2) = 0.40 %
closed-form strong-screening rate = 1.112e+09 1/s
strong-screening rate, full angle = 1.117e+09 1/s
rate with finite screening = 9.706e+08 1/s
mobility, closed form = 2.360e+07 cm2/Vs
mobility, strong screening = 2.350e+07 cm2/Vs
mobility, finite screening = 2.705e+07 cm2/Vs
well width = 20 nm
mean electron separation across well = 4.13 nm
reduction with well, leading = 2.60 %
reduction with well, full = 2.85 %
exchange length 1/(pi kF) = 3.28 nm
reduction with exchange, leading = 5.16 %
reduction, well and exchange, rough = -7.24 %
donor freezing temperature = 100 K
donor screening wave vector = 0.124 1/nm
correlated / uncorrelated donor rate = 0.110
reduction with correlated donors = 15.80 %
background impurity density = 3.0e+13 1/cm3
mobility, background alone = 2.293e+07 cm2/Vs
mobility, background and remote = 1.241e+07 cm2/Vs
thermal mobility change at 1.0 K = 0.16 %
thermal mobility change at 4.2 K = 2.81 %
rms disorder potential = 0.263 meV
rms potential / Fermi energy = 0.049
```
